**Thermal instability of two identical parallel devices**

The equal state is unstable to unequal heating when $(R_s-R_m)\,g>1$, where $R_s$ and $R_m$ are the self and mutual thermal resistances and $g=dP/dT$ is one device's power slope at fixed shared voltages. The program asserts this threshold, and the equal-runaway threshold $(R_s+R_m)\,g=1$ at fixed voltages, on 12 random mirror-symmetric thermal networks. For a two-finger transistor model it asserts that the slope formula agrees with finite differences under three shared drives, and that the threshold voltage agrees with a numerical Jacobian. It also asserts the growth and decay rates, the final unequal state and the small-mismatch formula against the full transistor law. The output gives a threshold of 6.13 V at 10 mA per finger with fixed total current, while equal runaway at fixed voltages begins at 4.62 V. At 5% above threshold the fingers settle at 15.4 and 4.6 mA. Falling GaAs conductivity lowers the threshold to 4.6 V, and a 358 K base plate lowers it further to 4.0 V.

## Program and output

```python
"""Thermal stability of two identical devices with shared terminal voltages.

Result under test: the equal state is unstable to unequal heating when
    (R_SELF - R_MUTUAL) * g > 1,   g = dP/dT at fixed shared voltages.
R_SELF, R_MUTUAL: own and neighbour's temperature rise per watt (K/W).
P: power of one device (W); T: its temperature (K).
Example: two transistor fingers with rough GaAs power-transistor values.
Transistor law: saturation current ~ T**M_POWER * exp(-GAP/(kT/q)),
with a private emitter resistor R_E in each finger.
"""
import numpy as np
from scipy.constants import k, e, epsilon_0
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.special import lambertw

KQ = k / e                       # V/K
T_REF = 300.0                    # K, base plate and reference temperature
I_FINGER = 10e-3                 # A, current of each finger when equal
V_REF = 1.35                     # V, junction voltage at I_FINGER and T_REF
GAP = 1.55                       # V, gap extrapolated to zero temperature
M_POWER = 3.0
R_E = 3.0                        # ohm
R_SELF, R_MUTUAL = 1200.0, 160.0 # K/W
R_ODD, R_EVEN = R_SELF - R_MUTUAL, R_SELF + R_MUTUAL
HEAT_CAP = 1e-9                  # J/K per finger
R_MATRIX = np.array([[R_SELF, R_MUTUAL], [R_MUTUAL, R_SELF]])
G_MATRIX = np.linalg.inv(R_MATRIX)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- General thermal networks with hidden nodes ----
rng = np.random.default_rng(7)
n_half, n_networks = 6, 12
worst_odd = worst_even = worst_imag = 0.0
for _ in range(n_networks):
    inner = rng.uniform(0, 1, (n_half, n_half))
    inner = inner + inner.T
    np.fill_diagonal(inner, 0)
    cross = rng.uniform(0, 0.3, (n_half, n_half))
    cross = cross + cross.T
    ground = rng.uniform(0.05, 0.5, n_half)
    block = np.diag(inner.sum(1) + cross.sum(1) + ground) - inner
    conductance = np.block([[block, -cross], [-cross, block]])
    cap_half = rng.uniform(0.1, 10, n_half)
    caps = np.concatenate([cap_half, cap_half])
    resistance = np.linalg.inv(conductance)
    self_r, mutual_r = resistance[0, 0], resistance[0, n_half]

    def network_rates(slope, pattern):
        feedback = np.zeros_like(conductance)
        feedback[np.ix_([0, n_half], [0, n_half])] = slope * pattern
        return np.linalg.eigvals((feedback - conductance) / caps[:, None])

    fixed_total = np.array([[0.5, -0.5], [-0.5, 0.5]])
    fixed_voltage = np.eye(2)
    found = []
    for pattern in (fixed_total, fixed_voltage):
        found.append(brentq(lambda s: network_rates(s, pattern).real.max(),
                            0.0, 5 / (self_r - mutual_r), xtol=1e-13))
    worst_odd = max(worst_odd, abs(found[0] * (self_r - mutual_r) - 1))
    worst_even = max(worst_even, abs(found[1] * (self_r + mutual_r) - 1))
    rates = network_rates(1.5 * found[0], fixed_total)
    worst_imag = max(worst_imag, np.abs(rates.imag).max() / np.abs(rates).max())
assert worst_odd < 1e-7 and worst_even < 1e-7
assert worst_imag < 1e-7


# ---- Transistor law ----
def junction_voltage(current, temp):
    return (GAP + KQ * temp * (np.log(current / I_FINGER)
            - M_POWER * np.log(temp / T_REF)) - (GAP - V_REF) * temp / T_REF)


def device_current(v_be, temp):
    """Current at given base-emitter voltage, emitter resistor included."""
    vt = KQ * temp
    bare = I_FINGER * np.exp((v_be - GAP) / vt + (GAP - V_REF) / (KQ * T_REF)
                             + M_POWER * np.log(temp / T_REF))
    return vt / R_E * lambertw(R_E * bare / vt).real


def voltage_slope(temp):
    """Fall of junction voltage per kelvin at fixed current I_FINGER."""
    return (GAP - junction_voltage(I_FINGER, temp)) / temp + M_POWER * KQ


def power_slope(v_ce, temp, ballast=R_E):
    return (v_ce * I_FINGER * voltage_slope(temp)
            / (KQ * temp + I_FINGER * ballast))


def finger_temperature(power, base=T_REF, falling=False):
    """Equal-state temperature; falling: conductivity ~ T**-1.25."""
    rise = R_EVEN * power
    if not falling:
        return base + rise
    return (base ** -0.25 - rise / (4 * T_REF ** 1.25)) ** -4


def loop_gain(v_ce, r_mode, base=T_REF, falling=False, ballast=R_E):
    temp = finger_temperature(v_ce * I_FINGER, base, falling)
    factor = (temp / T_REF) ** 1.25 if falling else 1.0
    return r_mode * factor * power_slope(v_ce, temp, ballast)


def threshold(r_mode, **options):
    return brentq(lambda v: loop_gain(v, r_mode, **options) - 1, 0.3, 14)


v_th = threshold(R_ODD)
t_th = finger_temperature(v_th * I_FINGER)
g_th = power_slope(v_th, t_th)
vj_th = junction_voltage(I_FINGER, t_th)
v_be_th = vj_th + I_FINGER * R_E
dt = 0.01
fd_phi = -(junction_voltage(I_FINGER, t_th + dt)
           - junction_voltage(I_FINGER, t_th - dt)) / (2 * dt)
assert close(fd_phi, voltage_slope(t_th), 1e-6)


# ---- Shared drives: odd slope must not depend on the circuit ----
def powers(temps, v_ce, balance, load=0.0):
    def mismatch(v):
        return balance(v, device_current(v, temps[0])
                       + device_current(v, temps[1]))
    v_be = brentq(mismatch, 0.9, 1.9, xtol=1e-14, rtol=1e-14)
    currents = np.array([device_current(v_be, t) for t in temps])
    return (v_ce + load * (2 * I_FINGER - currents.sum())) * currents


def total_fixed(v, total):
    return total - 2 * I_FINGER


def voltage_fixed(v, total):
    return v - v_be_th


R_COMMON, R_LOAD = 2.0, 100.0    # ohm, shared emitter resistor and load


def resistor_shared(v, total):
    return v - v_be_th + R_COMMON * (total - 2 * I_FINGER)


even_gain = {}
for name, balance, load in (("voltage", voltage_fixed, 0.0),
                            ("total", total_fixed, 0.0),
                            ("resistor", resistor_shared, R_LOAD)):
    own = (powers([t_th + dt, t_th], v_th, balance, load)
           - powers([t_th - dt, t_th], v_th, balance, load)) / (2 * dt)
    assert close(own[0] - own[1], g_th, 1e-5)
    even_gain[name] = R_EVEN * (own[0] + own[1])
assert even_gain["voltage"] > 1
assert abs(even_gain["total"]) < 1e-6
assert even_gain["resistor"] < 1


# ---- Full dynamics at fixed total current ----
def heating_rate(temps, v_ce):
    return (powers(temps, v_ce, total_fixed)
            - G_MATRIX @ (np.asarray(temps) - T_REF)) / HEAT_CAP


def fastest_growth(v_ce):
    equal = np.full(2, finger_temperature(v_ce * I_FINGER))
    columns = [(heating_rate(equal + dt * unit, v_ce)
                - heating_rate(equal - dt * unit, v_ce)) / (2 * dt)
               for unit in np.eye(2)]
    return np.linalg.eigvals(np.array(columns).T).real.max()


v_th_numeric = brentq(fastest_growth, 3, 12, xtol=1e-10)
assert close(v_th_numeric, v_th, 1e-5)


def evolve(v_ce, duration, start_difference=0.01, times=None):
    equal = finger_temperature(v_ce * I_FINGER)
    start = [equal + start_difference / 2, equal - start_difference / 2]
    answer = solve_ivp(lambda t, y: heating_rate(y, v_ce), (0, duration),
                       start, method="LSODA", rtol=1e-8, atol=1e-9,
                       t_eval=times)
    assert answer.success
    return answer


growth = {}
for ratio in (0.95, 1.05):
    short = 10e-6
    run = evolve(ratio * v_th, short)
    measured = np.log((run.y[0, -1] - run.y[1, -1]) / 0.01) / short
    growth[ratio] = (loop_gain(ratio * v_th, R_ODD) - 1) / (R_ODD * HEAT_CAP)
    assert close(measured, growth[ratio], 2e-3)
assert growth[0.95] < 0 < growth[1.05]


# ---- Steady unequal state and mismatched fingers ----
def voltage_difference(x, v_ce):
    """Voltage finger 1 needs minus finger 2, currents I_FINGER*(1 +- x)."""
    mean_temp = finger_temperature(v_ce * I_FINGER)
    shift = R_ODD * v_ce * I_FINGER * x
    hot, cold = I_FINGER * (1 + x), I_FINGER * (1 - x)
    return (junction_voltage(hot, mean_temp + shift) + R_E * hot
            - junction_voltage(cold, mean_temp - shift) - R_E * cold)


split = {r: brentq(voltage_difference, 0.02, 0.9999, args=(r * v_th,))
         for r in (1.01, 1.05)}
assert min(voltage_difference(x, 0.95 * v_th)
           for x in np.linspace(0.01, 0.99, 99)) > 0
times = np.linspace(0, 2000e-6, 2001)
long_run = evolve(1.05 * v_th, times[-1], times=times)
final = long_run.y[:, -1]
shift_105 = R_ODD * 1.05 * v_th * I_FINGER * split[1.05]
assert close(final[0] - final[1], 2 * shift_105, 1e-4)
time_10k = times[np.argmax(long_run.y[0] - long_run.y[1] > 10)]

v_90 = 0.9 * v_th
t_90 = finger_temperature(v_90 * I_FINGER)


def imbalance(offset):
    return brentq(lambda x: voltage_difference(x, v_90) - offset, 0, 0.99,
                  xtol=1e-14)


def linear_imbalance(offset, gain):
    return offset / 2 / (KQ * t_90 + I_FINGER * R_E) / (1 - gain)


gain_90 = loop_gain(v_90, R_ODD)
assert close(imbalance(1e-4), linear_imbalance(1e-4, gain_90), 2e-3)

# ---- Neglected: conductivity falling with temperature, hot base plate ----
BASE_HOT = 358.0                 # K
for base in (T_REF, BASE_HOT):
    p = 0.05
    hot_t = finger_temperature(p, base, True)
    integral = quad(lambda t: (t / T_REF) ** -1.25, base, hot_t)[0]
    assert close(integral, R_EVEN * p, 1e-9)
    fd = (finger_temperature(p + 1e-6, base, True)
          - finger_temperature(p - 1e-6, base, True)) / (2e-6 * R_EVEN)
    assert close(fd, (hot_t / T_REF) ** 1.25, 1e-6)
v_falling = threshold(R_ODD, falling=True)
v_hot = threshold(R_ODD, base=BASE_HOT, falling=True)
t_falling = finger_temperature(v_falling * I_FINGER, falling=True)

# ---- Neglected: uneven temperature along a finger (half-space model) ----
KAPPA = 46e-6                    # W/(um K), rough GaAs value at 300 K
WIDTH, LENGTH, PITCH = 2.0, 20.0, 20.0   # um
SEGMENTS = 10                    # square segments, side WIDTH


def inverse_distance_integral(x, y, a, b):
    """Integral of 1/r over |x'|<a, |y'|<b, seen from (x, y)."""
    total = 0
    for u in (a - x, a + x):
        for v in (b - y, b + y):
            total = total + (u * np.arcsinh(v / np.abs(u))
                             + v * np.arcsinh(u / np.abs(v)))
    return total


angle = (np.arange(40000) + 0.5) * 2 * np.pi / 40000
c, s = np.cos(angle), np.sin(angle)
reach = np.minimum(np.where(c > 0, 0.7, 1.3) / np.abs(c),
                   np.where(s > 0, 1.4, 0.6) / np.abs(s))
assert close(reach.mean() * 2 * np.pi,
             inverse_distance_integral(0.3, -0.4, 1, 1), 1e-6)
outside = dblquad(lambda q, p: 1 / np.hypot(5 - p, 3 - q), -1, 1, -1, 1)[0]
assert close(outside, inverse_distance_integral(5.0, 3.0, 1, 1), 1e-8)

points, weights = np.polynomial.legendre.leggauss(12)
gx, gy = np.meshgrid(points, points)
gw = np.outer(weights, weights) / 4


def segment_coupling(dx, dy):
    field = inverse_distance_integral(dx + gx, dy + gy, 1.0, 1.0)
    return (gw * field).sum() / (2 * np.pi * KAPPA * WIDTH ** 2)


lag = np.abs(np.subtract.outer(np.arange(SEGMENTS), np.arange(SEGMENTS)))
same = np.array([segment_coupling(0.0, WIDTH * j)
                 for j in range(SEGMENTS)])[lag]
other = np.array([segment_coupling(PITCH, WIDTH * j)
                  for j in range(SEGMENTS)])[lag]
r_self_geo, r_mutual_geo = same.mean(), other.mean()
odd_best = np.linalg.eigvalsh(same - other).max() / SEGMENTS
flat = np.eye(SEGMENTS) - 1 / SEGMENTS
within_best = np.linalg.eigvalsh(flat @ (same + other) @ flat).max() / SEGMENTS
assert within_best < odd_best
odd_excess = odd_best / (r_self_geo - r_mutual_geo) - 1

# ---- Neglected: breakdown, base heating, push-out, heat diffusion ----
BREAKDOWN, MILLER = 20.0, 4.0    # V and exponent, rough
GAIN = 100.0                     # current gain, rough
DOPING, V_SAT, W_COLL = 2e22, 8e4, 0.7e-6   # m^-3, m/s, m, rough
PERMITTIVITY = 12.9 * epsilon_0
HEAT_VOLUME = 1.8e6              # J/(m^3 K), rough
v_cb = v_th - v_be_th
avalanche = 1 / (1 - (v_cb / BREAKDOWN) ** MILLER) - 1
base_heat = v_be_th / (GAIN * v_th)
density = I_FINGER / (WIDTH * LENGTH * 1e-12)
push_out = V_SAT * (e * DOPING + 2 * PERMITTIVITY * v_cb / W_COLL ** 2)
diffusivity = KAPPA * 1e6 / HEAT_VOLUME
time_width = (WIDTH * 1e-6) ** 2 / diffusivity
time_pitch = (PITCH * 1e-6) ** 2 / diffusivity


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print(f"networks: {n_networks}, nodes in each: {2 * n_half}")
print(f"worst threshold error, odd {worst_odd:.0e}, even {worst_even:.0e}")
print(f"R_self {R_SELF:.0f}, R_mutual {R_MUTUAL:.0f}, odd {R_ODD:.0f} K/W")
print(f"finger current {I_FINGER*1e3:.0f} mA, emitter resistor {R_E:.0f} ohm")
print(f"V_j {V_REF} V at {T_REF:.0f} K, gap {GAP} eV, m {M_POWER:.0f}")
show("heat capacity per finger", HEAT_CAP * 1e9, "nJ/K")
show("threshold V_CE, formula", v_th, "V")
show("threshold V_CE, numerical Jacobian", v_th_numeric, "V")
show("power per finger at threshold", v_th * I_FINGER * 1e3, "mW")
show("temperature at threshold", t_th, "K")
show("junction voltage at threshold", vj_th, "V")
show("phi at threshold", voltage_slope(t_th) * 1e3, "mV/K")
show("kT/q at threshold", KQ * t_th * 1e3, "mV")
show("emitter resistor drop", I_FINGER * R_E * 1e3, "mV")
show("power slope g at threshold", g_th * 1e3, "mW/K")
show("threshold V_CE without emitter resistor", threshold(R_ODD, ballast=0), "V")
show("equal-runaway V_CE, fixed voltages", threshold(R_EVEN), "V")
show("even gain at threshold, fixed voltages", even_gain["voltage"])
print(f"even gain, fixed total current: {abs(even_gain['total']):.3f}")
print(f"shared resistor {R_COMMON:.0f} ohm, load {R_LOAD:.0f} ohm")
show("even gain, shared resistor and load", even_gain["resistor"])
show("odd time constant without feedback", R_ODD * HEAT_CAP * 1e6, "us")
for r in (0.95, 1.05):
    show(f"loop gain at {r} threshold", loop_gain(r * v_th, R_ODD))
    show(f"growth rate at {r} threshold", growth[r] * 1e-6, "1/us")
show("growth time at 1.05 threshold", 1e6 / growth[1.05], "us")
show("time from 0.01 K to 10 K difference", time_10k * 1e6, "us", 3)
show("current imbalance x at 1.01 threshold", split[1.01])
show("current imbalance x at 1.05 threshold", split[1.05])
show("hot finger current at 1.05", I_FINGER * (1 + split[1.05]) * 1e3, "mA")
show("cool finger current at 1.05", I_FINGER * (1 - split[1.05]) * 1e3, "mA")
print(f"finger temperatures at 1.05: {final[0]:.1f}, {final[1]:.1f} K")
show("loop gain at 0.9 threshold", gain_90)
show("x for 1 mV mismatch at 0.9, full law", imbalance(1e-3) * 100, "%", 3)
show("same, linear formula", linear_imbalance(1e-3, gain_90) * 100, "%", 3)
show("same, no thermal feedback", linear_imbalance(1e-3, 0) * 100, "%", 3)
show("threshold V_CE, falling conductivity", v_falling, "V")
show("temperature at that threshold", t_falling, "K")
show(f"threshold V_CE, also base at {BASE_HOT:.0f} K", v_hot, "V")
print(f"emitter {WIDTH:.0f} x {LENGTH:.0f} um, pitch {PITCH:.0f} um")
show("GaAs conductivity used", KAPPA * 1e6, "W/(m K)")
print(f"half-space R_self {r_self_geo:.0f}, R_mutual {r_mutual_geo:.0f} K/W")
show("odd resistance gain from uneven finger", odd_excess * 100, "%", 2)
show("within-finger mode / odd mode", within_best / odd_best, "", 3)
print(f"breakdown {BREAKDOWN:.0f} V, exponent {MILLER:.0f}, gain {GAIN:.0f}")
show("avalanche current excess", avalanche * 100, "%", 2)
show("base-current heating / power", base_heat * 100, "%", 2)
print(f"collector {DOPING*1e-6:.0e} cm^-3, {W_COLL*1e6} um, {V_SAT*100:.0e} cm/s")
show("current density", density * 1e-7, "kA/cm2", 3)
show("push-out current density", push_out * 1e-7, "kA/cm2", 2)
show("heat diffusion time over width", time_width * 1e6, "us", 2)
show("heat diffusion time over pitch", time_pitch * 1e6, "us", 2)
print("no test failed")
```

It prints:

```
networks: 12, nodes in each: 12
worst threshold error, odd 4e-15, even 4e-14
R_self 1200, R_mutual 160, odd 1040 K/W
finger current 10 mA, emitter resistor 3 ohm
V_j 1.35 V at 300 K, gap 1.55 eV, m 3
heat capacity per finger: 1 nJ/K
threshold V_CE, formula: 6.131 V
threshold V_CE, numerical Jacobian: 6.131 V
power per finger at threshold: 61.31 mW
temperature at threshold: 383.4 K
junction voltage at threshold: 1.27 V
phi at threshold: 0.9886 mV/K
kT/q at threshold: 33.04 mV
emitter resistor drop: 30 mV
power slope g at threshold: 0.9615 mW/K
threshold V_CE without emitter resistor: 2.942 V
equal-runaway V_CE, fixed voltages: 4.624 V
even gain at threshold, fixed voltages: 1.308
even gain, fixed total current: 0.000
shared resistor 2 ohm, load 100 ohm
even gain, shared resistor and load: 0.5391
odd time constant without feedback: 1.04 us
loop gain at 0.95 threshold: 0.9527
growth rate at 0.95 threshold: -0.04547 1/us
loop gain at 1.05 threshold: 1.047
growth rate at 1.05 threshold: 0.04519 1/us
growth time at 1.05 threshold: 22.13 us
time from 0.01 K to 10 K difference: 154 us
current imbalance x at 1.01 threshold: 0.2612
current imbalance x at 1.05 threshold: 0.5386
hot finger current at 1.05: 15.39 mA
cool finger current at 1.05: 4.614 mA
finger temperatures at 1.05: 423.6, 351.5 K
loop gain at 0.9 threshold: 0.9051
x for 1 mV mismatch at 0.9, full law: 8.37 %
same, linear formula: 8.46 %
same, no thermal feedback: 0.802 %
threshold V_CE, falling conductivity: 4.644 V
temperature at that threshold: 372.4 K
threshold V_CE, also base at 358 K: 3.996 V
emitter 2 x 20 um, pitch 20 um
GaAs conductivity used: 46 W/(m K)
half-space R_self 1221, R_mutual 162 K/W
odd resistance gain from uneven finger: 2 %
within-finger mode / odd mode: 0.766
breakdown 20 V, exponent 4, gain 100
avalanche current excess: 0.34 %
base-current heating / power: 0.21 %
collector 2e+16 cm^-3, 0.7 um, 8e+06 cm/s
current density: 25 kA/cm2
push-out current density: 44 kA/cm2
heat diffusion time over width: 0.16 us
heat diffusion time over pitch: 16 us
no test failed
```
